**Finite-element test of surface relaxation for a buried composition wave**

For a composition wave $c_0e^{-qz}\cos kx$ below a free surface, the removed fraction of coherency energy is $f=2(1+\nu)kq/(k+q)^2\le(1+\nu)/2$, with the maximum at $q=k$. Here $z$ is depth, $k$ the lateral wave number, $q$ the inverse decay depth and $\nu$ Poisson's ratio. The program minimizes the elastic energy directly and asserts the full-space reference energy and the removed fraction for five depths and four Poisson ratios; the largest error in the fraction is $2\times10^{-6}$. It also asserts the optimal depth, the bound over all discretized depth profiles, and the stress fields at $q=2k$ and $q=k$. Further assertions cover the least energy and best depth for cubic crystals with [100] and [110] waves, and the vanishing free-energy curvature at the surface spinodal. For rough InGaAs parameters and a 15 nm wave, the output gives a best depth of 2.4 nm and a removed fraction of 0.63. With Voigt–Reuss–Hill averaged elastic constants, the isotropic surface spinodal lies near 280 K, and elastic anisotropy moves it to about 400 K for a [100] wave.

## Program and output

```python
"""
Free-surface relaxation of a buried lateral composition wave.

Half-space z >= 0 (z = depth), composition c = c0 exp(-q z) cos(k x),
stress-free strain eta*c in all directions, Young modulus E, Poisson ratio nu.
Reference (coherency) energy: W0 = E eta^2/(1-nu) * integral of c^2.
Result under test: the free surface removes the fraction
    f = 2 (1+nu) k q/(k+q)^2 <= (1+nu)/2, with the maximum at q = k.

Independent road: finite-element minimization of the elastic energy for
u_x = U(z) sin(kx), u_z = V(z) cos(kx), u_y = 0, in units with k = 1.
An "energy modulus" M means W = M eta^2 * integral of c^2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

DILATION = np.array([1.0, 1.0, 1.0, 0.0])   # strain order: xx, yy, zz, 2xz


def isotropic_stiffness(E, nu):
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    D = np.zeros((4, 4))
    D[:3, :3] = lam
    D[:3, :3] += 2 * mu * np.eye(3)
    D[3, 3] = mu
    return D


class ElasticBody:
    """Quadratic elements in depth; far ends clamped, surface z=0 free.
    With full=True the body also fills z < 0 (no free surface)."""

    def __init__(self, D, elements=100, full=False, depth=30.0):
        nodes = depth * np.linspace(0, 1, elements + 1) ** 2
        if full:
            nodes = np.concatenate((-nodes[:0:-1], nodes))
        n_el = len(nodes) - 1
        n_nodes = 2 * n_el + 1
        points, weights = np.polynomial.legendre.leggauss(3)
        B = np.zeros((3 * n_el, 4, 2 * n_nodes))
        z = np.zeros(3 * n_el)
        w = np.zeros(3 * n_el)
        for e in range(n_el):
            h = nodes[e + 1] - nodes[e]
            idx = 2 * e + np.arange(3)
            for p in range(3):
                s = points[p]
                g = 3 * e + p
                N = np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2])
                dN = np.array([s - 0.5, -2 * s, s + 0.5]) * 2 / h
                B[g, 0, idx] = N
                B[g, 2, n_nodes + idx] = dN
                B[g, 3, idx] = dN
                B[g, 3, n_nodes + idx] = -N
                z[g] = nodes[e] + h * (1 + s) / 2
                w[g] = weights[p] * h / 2
        keep = np.ones(n_nodes, dtype=bool)
        keep[-1] = False
        if full:
            keep[0] = False
        B = B[:, :, np.tile(keep, 2)]
        nd = B.shape[2]
        DB = D @ B
        K = B.reshape(-1, nd).T @ (w[:, None, None] * DB).reshape(-1, nd)
        F = w[:, None] * np.einsum('i,gid->gd', DILATION, DB)
        self.D, self.B, self.z, self.w = D, B, z, w
        self.response = np.linalg.solve(K, F.T)
        self.H = F @ self.response
        self.self_energy = DILATION @ D @ DILATION

    def profile(self, q):
        return np.where(self.z > 0, np.exp(-q * np.abs(self.z)), 0.0)

    def modulus(self, c):
        norm = np.sum(self.w * c * c)
        return 0.5 * (self.self_energy - c @ self.H @ c / norm)

    def stress(self, c):
        strain = self.B @ (self.response @ c) - np.outer(c, DILATION)
        return strain @ self.D

    def best_exponential(self):
        return minimize_scalar(lambda q: self.modulus(self.profile(q)),
                               bounds=(0.3, 3.0), method='bounded',
                               options={'xatol': 1e-8})

    def profile_spectrum(self):
        """Energy moduli of all discretized depth profiles."""
        root = np.sqrt(self.w)
        A = -0.5 * self.H / np.outer(root, root)
        A += 0.5 * self.self_energy * np.eye(len(root))
        values, vectors = eigh((A + A.T) / 2)
        return values, vectors[:, 0] / root


# ---- tests of the isotropic result, E = 1 ----
largest_error = 0.0
for nu in (-0.3, 0.0, 0.28, 0.45):
    D = isotropic_stiffness(1.0, nu)
    half = ElasticBody(D)
    whole = ElasticBody(D, full=True)
    for q in (0.3, 0.7, 1.0, 2.0, 3.0):
        bulk = whole.modulus(whole.profile(q))
        assert abs(bulk * (1 - nu) - 1) < 2e-4
        removed = 1 - half.modulus(half.profile(q)) / bulk
        error = abs(removed - 2 * (1 + nu) * q / (1 + q) ** 2)
        largest_error = max(largest_error, error)
        assert error < 3e-4
    best = half.best_exponential()
    assert abs(best.x - 1) < 3e-3
    assert abs(1 - best.fun * (1 - nu) - (1 + nu) / 2) < 3e-4
    # one relaxed mode; no profile orthogonal to it lies below bulk energy
    values, mode = half.profile_spectrum()
    assert abs(values[0] - 0.5) < 3e-4
    assert abs(values[1] * (1 - nu) - 1) < 1e-3
    target = half.profile(1.0)
    overlap = np.sum(half.w * mode * target) ** 2
    overlap /= np.sum(half.w * mode ** 2) * np.sum(half.w * target ** 2)
    assert overlap > 0.9999
    # stresses from the potential plus Airy correction, at q = 2
    q, z = 2.0, half.z
    two_mu, m = 1 / (1 + nu), (1 + nu) / (1 - nu)
    amp = -two_mu * m / (q * q - 1)
    airy = -two_mu * m / (1 + q)
    eq, ek = np.exp(-q * z), np.exp(-z)
    chi = amp * (eq - ek) + airy * z * ek
    dchi = amp * (-q * eq + ek) + airy * (1 - z) * ek
    ddchi = amp * (q * q * eq - ek) + airy * (z - 2) * ek
    formula = np.column_stack((ddchi, nu * (ddchi - chi) - eq, -chi, dchi))
    assert np.max(np.abs(half.stress(eq) - formula)) < 5e-3
    # at q = k only the stress along y survives
    uniaxial = np.outer(-ek, [0, 1, 0, 0])
    assert np.max(np.abs(half.stress(ek) - uniaxial)) < 5e-3

# ---- example: rough parameters of In0.53Ga0.47As matched to InP ----
C11, C12, C44 = 100.0, 49.0, 49.0      # GPa
eta = 0.069                            # lattice strain per unit composition
a = 0.587                              # nm
x_in = 0.53
omega = 0.12                           # eV per cation, regular solution
wavelength = 15.0                      # nm
c0 = 0.05
growth_T = 770.0                       # K
film = 100.0                           # nm
surface_stress = 1.0                   # N/m
softening = 1.0e-4                     # relative stiffness loss per K
stiffness_contrast = 0.5               # relative, across full composition

bulk_K = (C11 + 2 * C12) / 3
mu_voigt = (C11 - C12 + 3 * C44) / 5
mu_reuss = 5 * (C11 - C12) * C44 / (4 * C44 + 3 * (C11 - C12))
mu = (mu_voigt + mu_reuss) / 2
E = 9 * bulk_K * mu / (3 * bulk_K + mu)
nu = (3 * bulk_K - 2 * mu) / (2 * (3 * bulk_K + mu))
GPa = 1e9 * 1e-27 / const.e            # eV/nm^3 per GPa
kB = const.k / const.e                 # eV/K
volume = a ** 3 / 4                    # nm^3 per cation
k = 2 * np.pi / wavelength
mixing = x_in * (1 - x_in)


def elastic_curvature(M):
    return 2 * volume * eta ** 2 * M * GPa


def spinodal_T(M, chemical=omega):
    return mixing * (2 * chemical - elastic_curvature(M)) / kB


M_bulk, M_surface = E / (1 - nu), E / 2
T_surface = spinodal_T(M_surface)
example = ElasticBody(isotropic_stiffness(E, nu))
coarse = ElasticBody(isotropic_stiffness(E, nu), elements=50)
M_fem = example.profile_spectrum()[0][0]
M_coarse = coarse.profile_spectrum()[0][0]
assert abs(M_fem / M_surface - 1) < 5e-4


def free_energy(c):
    x = x_in + c
    entropy = x * np.log(x) + (1 - x) * np.log(1 - x)
    chemical = kB * T_surface * entropy + omega * x * (1 - x)
    return chemical + volume * eta ** 2 * M_fem * GPa * c * c


step = 1e-3
second = (free_energy(step) - 2 * free_energy(0.0) + free_energy(-step))
assert abs(second / step ** 2) < 3e-4   # eV: marginal stability

# energies per area at the optimal depth
W0 = M_bulk * GPa * eta ** 2 * c0 ** 2 / (4 * k)
W = M_fem * GPa * eta ** 2 * c0 ** 2 / (4 * k)

# ---- cubic anisotropy, surface (001), waves along [100] and [110] ----
D100 = np.array([[C11, C12, C12, 0], [C12, C11, C12, 0],
                 [C12, C12, C11, 0], [0, 0, 0, C44]])
P, R = (C11 + C12 + 2 * C44) / 2, (C11 + C12 - 2 * C44) / 2
D110 = np.array([[P, R, C12, 0], [R, P, C12, 0],
                 [C12, C12, C11, 0], [0, 0, 0, C44]])
cubic = {}
for name, D in (('[100]', D100), ('[110]', D110)):
    S = np.linalg.inv(D[:3, :3])
    Ey = 1 / S[1, 1]
    ratio = np.sqrt((1 - S[2, 1] * Ey) / (1 - S[0, 1] * Ey))
    body = ElasticBody(D)
    best = body.best_exponential()
    lowest = body.profile_spectrum()[0][0]
    assert abs(lowest / (Ey / 2) - 1) < 1e-3
    assert abs(best.fun / (Ey / 2) - 1) < 1e-3
    assert abs(best.x - ratio) < 5e-3
    strain = np.array([(D[0, 1] + D[0, 2]) / D[0, 0], -1, -1, 0])
    cubic[name] = (best.fun, best.x, 0.5 * strain @ D @ strain)

# ---- nearest-neighbour lattice sum: gradients and missing bonds ----
layers = np.exp(-k * a / 2 * np.arange(2000))
cosine = np.cos(k * a / 2)
pairs = 4 * cosine * np.sum(layers ** 2)
pairs += 2 * (2 * cosine + 2) * np.sum(layers[1:] * layers[:-1])
bond_cost = 2 * omega * (1 - pairs / (12 * np.sum(layers ** 2)))

print(f"Largest error of removed fraction, all tests: {largest_error:.1e}")
print("q/k, removed fraction by formula, by finite elements (example nu):")
for q in (0.3, 0.7, 1.0, 2.0, 3.0):
    numeric = 1 - example.modulus(example.profile(q)) / M_bulk
    print(f"  {q:.1f}  {2*(1+nu)*q/(1+q)**2:.4f}  {numeric:.4f}")
print(f"Inputs C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Inputs eta, x, c0: {eta:.3f}, {x_in:.2f}, {c0:.2f}")
print(f"Inputs a, wavelength, film: {a:.3f}, {wavelength:.0f}, {film:.0f} nm")
print(f"Input Omega: {omega:.3f} eV per cation")
print(f"Input growth temperature: {growth_T:.0f} K")
print(f"Averaged Young modulus E: {E:.2f} GPa")
print(f"Averaged Poisson ratio nu: {nu:.4f}")
print(f"Wave number k: {k:.4f} 1/nm")
print(f"Optimal decay depth 1/k: {1/k:.3f} nm")
print(f"Maximum removed fraction (1+nu)/2: {(1+nu)/2:.4f}")
print(f"Bulk energy modulus E/(1-nu): {M_bulk:.2f} GPa")
print(f"Surface energy modulus E/2: {M_surface:.2f} GPa")
print(f"Same from finite elements: {M_fem:.3f} GPa")
print(f"Mesh shift, 50 to 100 elements: {M_fem-M_coarse:.1e} GPa")
print(f"Peak misfit strain eta*c0: {eta*c0:.5f}")
print(f"Peak |sigma_yy| at optimum: {E*eta*c0:.4f} GPa")
print(f"Coherency energy per area: {1e3*W0:.3f} meV/nm^2")
print(f"Energy left per area: {1e3*W:.3f} meV/nm^2")
print(f"Energy removed per area: {1e3*(W0-W):.3f} meV/nm^2")
print(f"Volume per cation: {volume:.5f} nm^3")
print(f"Chemical curvature 2*Omega: {2*omega:.4f} eV")
print(f"Elastic curvature, bulk: {elastic_curvature(M_bulk):.4f} eV")
print(f"Elastic curvature, surface: {elastic_curvature(M_surface):.4f} eV")
print(f"Spinodal temperature without elasticity: {spinodal_T(0):.0f} K")
print(f"Surface spinodal temperature: {T_surface:.0f} K")
print("Neglected effects:")
for name, (M, ratio, M_plane) in cubic.items():
    print(f" {name} surface modulus, q/k: {M:.2f} GPa, {ratio:.3f}")
    print(f" {name} surface spinodal temperature: {spinodal_T(M):.0f} K")
    print(f" {name} bulk elastic curvature: "
          f"{elastic_curvature(M_plane):.4f} eV")
print(f" Bond and gradient cost: {bond_cost:.4f} eV")
print(f" Its spinodal shift at fixed q = k: {-mixing*bond_cost/kB:.0f} K")
shift = spinodal_T(M_surface, 1.1 * omega) - T_surface
print(f" Spinodal shift for Omega +10 percent: {shift:.0f} K")
soft = softening * (growth_T - 300)
print(f" Stiffness loss, 300 K to growth: {100*soft:.1f} percent")
shift = spinodal_T(M_surface * (1 - soft)) - T_surface
print(f" Spinodal shift from that softening: {shift:.0f} K")
tension = surface_stress * k * 1e9 / (E * 1e9)
print(f" Surface stress {surface_stress:.0f} N/m, times k/E: {tension:.4f}")
print(f" Finite film, relative loss exp(-2kh): {np.exp(-2*k*film):.1e}")
contrast = (stiffness_contrast * c0) ** 2
print(f" Stiffness contrast, second-order size: {contrast:.1e}")
print("success")
```

Printed output:

```
Largest error of removed fraction, all tests: 2.0e-06
q/k, removed fraction by formula, by finite elements (example nu):
  0.3  0.4474  0.4474
  0.7  0.6104  0.6104
  1.0  0.6300  0.6300
  2.0  0.5600  0.5600
  3.0  0.4725  0.4725
Inputs C11, C12, C44: 100, 49, 49 GPa
Inputs eta, x, c0: 0.069, 0.53, 0.05
Inputs a, wavelength, film: 0.587, 15, 100 nm
Input Omega: 0.120 eV per cation
Input growth temperature: 770 K
Averaged Young modulus E: 95.01 GPa
Averaged Poisson ratio nu: 0.2601
Wave number k: 0.4189 1/nm
Optimal decay depth 1/k: 2.387 nm
Maximum removed fraction (1+nu)/2: 0.6300
Bulk energy modulus E/(1-nu): 128.41 GPa
Surface energy modulus E/2: 47.51 GPa
Same from finite elements: 47.506 GPa
Mesh shift, 50 to 100 elements: -9.0e-05 GPa
Peak misfit strain eta*c0: 0.00345
Peak |sigma_yy| at optimum: 0.3278 GPa
Coherency energy per area: 5.693 meV/nm^2
Energy left per area: 2.106 meV/nm^2
Energy removed per area: 3.587 meV/nm^2
Volume per cation: 0.05057 nm^3
Chemical curvature 2*Omega: 0.2400 eV
Elastic curvature, bulk: 0.3859 eV
Elastic curvature, surface: 0.1428 eV
Spinodal temperature without elasticity: 694 K
Surface spinodal temperature: 281 K
Neglected effects:
 [100] surface modulus, q/k: 33.89 GPa, 1.000
 [100] surface spinodal temperature: 399 K
 [100] bulk elastic curvature: 0.3035 eV
 [110] surface modulus, q/k: 49.73 GPa, 1.209
 [110] surface spinodal temperature: 262 K
 [110] bulk elastic curvature: 0.4156 eV
 Bond and gradient cost: 0.0196 eV
 Its spinodal shift at fixed q = k: -57 K
 Spinodal shift for Omega +10 percent: 69 K
 Stiffness loss, 300 K to growth: 4.7 percent
 Spinodal shift from that softening: 19 K
 Surface stress 1 N/m, times k/E: 0.0044
 Finite film, relative loss exp(-2kh): 4.1e-37
 Stiffness contrast, second-order size: 6.3e-04
success
```
